Resistance of two coupled quantum wells when their levels align

**The problem**

Two parallel two-dimensional electron gases share one source and one drain, so their currents add. Each has density n (both spins counted) and effective mass m. Static disorder gives the electrons of well 1 the transport lifetime τ₁ and those of well 2 the lifetime τ₂. Electrons can tunnel through the barrier between the wells. At alignment, when the two isolated levels have equal energy, tunnelling splits them into a symmetric and an antisymmetric level a distance Δ apart. The detuning ε is the energy of the isolated level in well 1 minus that in well 2.

(a) Find the sheet conductivity when tunnelling is negligible.

(b) Align the levels, and let tunnelling be fast and coherent, with Δ small against the Fermi energy E_F and against ħv_F/ξ, where v_F is the Fermi velocity and ξ the correlation length of the disorder. Show that the resistance is larger than in (a), at the same densities, by the factor

ρ = (τ₁ + τ₂)²/(4τ₁τ₂)

when the disorder potentials of the two wells are uncorrelated. Is that last condition necessary?

(c) How fast must tunnelling be? Find the resistance for any ratio of Δ to the scattering rates, and its dependence on ε.

(d) Evaluate the results for a GaAs double well.

**Hints**

1. In (a) no electron changes wells, so conductivities add. In (b) no electron belongs to one well. Ask which of the two cases averages lifetimes and which averages scattering rates.

2. Write the disorder as an operator that is diagonal in the well index. Find its matrix elements within one subband and between the two, then add the squares.

3. In (c) the eigenstates are no longer sharp compared with their splitting. Use a 2×2 density matrix in the well basis. Its off-diagonal element can be eliminated, and what remains is an exchange of momentum between the wells.

4. Express every rate as an energy: γ₁ = ħ/τ₁, γ₂ = ħ/τ₂, with mean γ̄ = (γ₁ + γ₂)/2.

**Solution**

**(a) Uncoupled wells**

Each well has the Drude conductivity ne²τ/m. In parallel,

σ_off = (ne²/m)(τ₁ + τ₂).

The clean well carries most of the current, and the dirty well does not disturb it.

**(b) Aligned wells**

Let |1⟩ and |2⟩ be the states across the layers that are localized in each well. At alignment the eigenstates are

|S⟩ = (|1⟩ + |2⟩)/√2,  |A⟩ = (|1⟩ − |2⟩)/√2.

The disorder acts locally in each well:

V = V₁(r)|1⟩⟨1| + V₂(r)|2⟩⟨2|.

Its matrix elements follow by inserting the states:

⟨S|V|S⟩ = ⟨A|V|A⟩ = (V₁ + V₂)/2,

⟨S|V|A⟩ = (V₁ − V₂)/2.

Scattering rates need the disorder averages of their squares. Let S_ij(φ) be 2π times the density of states per spin, m/(2πħ²), times the Fourier transform of the correlator of V_i and V_j, at the wave-vector change belonging to scattering angle φ. It is an energy, taken real and even in φ. With ⟨…⟩ for the average over φ, the golden rule gives for an isolated well

γ_i = ⟨S_ii(φ)(1 − cos φ)⟩.

The factor 1 − cos φ appears because forward scattering does not relax the current. For the aligned wells the strengths within and between subbands are

S_intra = (S₁₁ + S₂₂ + 2S₁₂)/4,

S_inter = (S₁₁ + S₂₂ − 2S₁₂)/4.

Since Δ ≪ E_F, both subbands have nearly the same Fermi circle. The two radii differ by Δ/(ħv_F); when this is also small against 1/ξ, the range of wave-vector change over which S_ij varies, φ fixes the same wave-vector change in all processes. A field along x shifts the distribution of subband s by an amount proportional to g_s cos θ, where θ is the direction of motion. With F for the common driving term, the steady Boltzmann equations are

F = ⟨S_intra(1 − cos φ)⟩g_S + ⟨S_inter⟩g_S − ⟨S_inter cos φ⟩g_A,

and the same with S and A exchanged. The last term is scattering in from the other subband. Subtracting the two equations gives

0 = [⟨S_intra(1 − cos φ)⟩ + ⟨S_inter(1 + cos φ)⟩](g_S − g_A).

The bracket is positive, so g_S = g_A = g. Either equation then becomes

F = g⟨(S_intra + S_inter)(1 − cos φ)⟩.

In the sum the terms ±2S₁₂ cancel:

S_intra + S_inter = (S₁₁ + S₂₂)/2,

and therefore

F = g(γ₁ + γ₂)/2 = gγ̄.

Both subbands relax at the mean of the two rates. Their common lifetime is

τ_res = ħ/γ̄ = 2τ₁τ₂/(τ₁ + τ₂).

The subbands together hold the density 2n, so

σ_res = (2ne²/m) · 2τ₁τ₂/(τ₁ + τ₂) = (ne²/m) · 4τ₁τ₂/(τ₁ + τ₂).

Resistance is the inverse of conductivity. Hence

R_res/R_off = σ_off/σ_res = (τ₁ + τ₂) · (τ₁ + τ₂)/(4τ₁τ₂) = ρ,

as required. Expanding the square shows that the factor is never below one:

ρ − 1 = [(τ₁ + τ₂)² − 4τ₁τ₂]/(4τ₁τ₂) = (τ₁ − τ₂)²/(4τ₁τ₂).

Separate wells average the lifetimes; shared states average the rates. An electron that would have stayed in the clean well now spends half its time in the dirty one. For equal lifetimes nothing changes. For τ₂ ≪ τ₁ the factor approaches τ₁/(4τ₂).

Vanishing correlation makes S_intra and S_inter equal, which simplifies the picture, but it is not needed for this limit. Correlation moves scattering from one channel to the other and leaves the sum alone. This was tested by solving the Boltzmann equation on a grid of angles, with γ₂ = 5γ₁ and smooth disorder: S₁₁ and S₂₂ fall with wave-vector change q as exp(−0.6q²/k_F²) and exp(−q²/k_F²), where k_F is the Fermi wave number, and S₁₂ is c times their geometric mean. The ratio came out as 1.800000 for both c = 0 and c = 0.9, and the formula gives 36/20 = 1.8.

**(c) Finite coupling and detuning**

In the well basis the Hamiltonian across the layers is

H₁₁ = ε/2,  H₂₂ = −ε/2,  H₁₂ = H₂₁ = Δ/2.

Let p_ij cos θ be the field-induced part of the density matrix, with p₁ = p₁₁ and p₂ = p₂₂. To second order in V, disorder removes the average of (V_i² + V_j²)/2 times the element ij and returns the average of V_iV_j times the same element at the old angle. Averaging cos θ over the old angles gives a factor cos φ. The element ij thus decays at the rate

Γ_ij = ⟨(S_ii + S_jj)/2⟩ − ⟨S_ij cos φ⟩.

For i = j this is γ_i. For i ≠ j it is the decay rate of interwell coherence,

Γ = ⟨(S₁₁ + S₂₂)/2⟩ − ⟨S₁₂ cos φ⟩.

Here the interwell correlation does enter. If it vanishes, or if scattering is isotropic so that ⟨S₁₂ cos φ⟩ = 0, then Γ is the mean total scattering rate, without the factor 1 − cos φ. For isotropic scattering it equals γ̄.

These rates assume, as in (b), that Δ is small against ħv_F/ξ. For Δ and |ε| small against E_F, the field drives both wells equally and creates no coherence directly. The steady state obeys

i[H, p]_ij + Γ_ij p_ij = Fδ_ij.

The 12 element of the commutator is

[H, p]₁₂ = (H₁₁ − H₂₂)p₁₂ + H₁₂(p₂ − p₁) = εp₁₂ − (Δ/2)(p₁ − p₂).

Its equation is (Γ + iε)p₁₂ = i(Δ/2)(p₁ − p₂). Multiplying above and below by Γ − iε gives

p₁₂ = (Δ/2)(p₁ − p₂)(ε + iΓ)/(Γ² + ε²).

The 11 element of the commutator is (Δ/2)(p₂₁ − p₁₂). Because p₂₁ is the complex conjugate of p₁₂, this equals −iΔ Im p₁₂, and multiplication by i turns it into Δ Im p₁₂. Inserting the imaginary part,

Δ Im p₁₂ = W(p₁ − p₂),  W = Δ²Γ/[2(Γ² + ε²)].

The 22 element has the opposite sign. What remains is a momentum balance for two wells:

γ₁p₁ + W(p₁ − p₂) = F,

γ₂p₂ + W(p₂ − p₁) = F.

The determinant of this system is

(γ₁ + W)(γ₂ + W) − W² = γ₁γ₂ + 2γ̄W,

and its solutions are

p₁ = F(γ₂ + 2W)/(γ₁γ₂ + 2γ̄W),

p₂ = F(γ₁ + 2W)/(γ₁γ₂ + 2γ̄W).

The current is proportional to their sum,

p₁ + p₂ = 2F(γ̄ + 2W)/(γ₁γ₂ + 2γ̄W).

For W = 0 the sum is 2Fγ̄/(γ₁γ₂) = F(1/γ₁ + 1/γ₂), which is the result of part (a). Dividing the uncoupled sum by the coupled one gives

R/R_off = γ̄(γ₁γ₂ + 2γ̄W)/[γ₁γ₂(γ̄ + 2W)].

Subtract one. The terms γ̄γ₁γ₂ in the numerator cancel, leaving

R/R_off − 1 = 2W(γ̄² − γ₁γ₂)/[γ₁γ₂(γ̄ + 2W)].

From γ̄ = ħ(τ₁ + τ₂)/(2τ₁τ₂) one finds γ̄²/(γ₁γ₂) = (τ₁ + τ₂)²/(4τ₁τ₂) = ρ. Therefore

R/R_off = 1 + (ρ − 1) · 2W/(γ̄ + 2W).

Inserting W and multiplying above and below by (Γ² + ε²)/γ̄ displays the dependence on detuning:

2W/(γ̄ + 2W) = (Δ²Γ/γ̄)/(ε² + Γ² + Δ²Γ/γ̄).

The excess resistance is a Lorentzian in ε. It falls to half its peak at

ε_half = √(Γ² + Δ²Γ/γ̄).

At ε = 0 the fraction of the full effect that is reached is

f = Δ²/(Δ² + γ̄Γ).

Thus the answer of part (b) requires Δ² ≫ γ̄Γ. Slow tunnelling leaves the two momenta distinct, and the resistance returns to R_off.

This changes how the effect grows with dirt. Take isotropic scattering, Γ = γ̄, and make well 2 dirtier at fixed γ₁ and Δ. For γ₂ ≫ γ₁ we have ρ − 1 ≈ γ₂/(4γ₁) and γ̄ ≈ γ₂/2, so the relative excess at alignment is

(γ₂/4γ₁) · Δ²/(Δ² + γ₂²/4).

It rises while γ₂ is small against Δ. Setting the derivative with respect to γ₂ to zero gives Δ² + γ₂²/4 = γ₂²/2, or γ₂ = 2Δ, where the excess is about Δ/(4γ₁) if Δ ≫ γ₁. Beyond this it falls as Δ²/(γ₁γ₂): the disorder destroys the coherence that would share the electrons between the wells.

**(d) A GaAs double well**

Take two 14 nm wells with a 2.4 nm AlGaAs barrier of height 0.24 eV, and masses of 0.067 and 0.092 electron masses in well and barrier. Each well holds 3.0×10¹¹ cm⁻². The mobilities are μ₁ = 2.0×10⁵ and μ₂ = 4.0×10⁴ cm²/Vs, and the temperature is 1.5 K.

Matching the wave function and its slope divided by the mass at each interface gives levels at 16.772 and 19.171 meV, so Δ = 2.399 meV. Diagonalization on a grid gives the same splitting to the digits shown. Both calculations assume flat wells. If the electrons come from donors placed symmetrically outside the pair, their own field pushes them towards the outer walls, and a self-consistent Hartree calculation lowers Δ to about 1.6 meV (local-density exchange and correlation lower it by a further 0.1 meV). The numbers below keep the flat-well value. With the Hartree value the aligned ratio would be 1.78 instead of 1.79, and the half-width 1.6 instead of 2.4 meV. The mobility fixes the lifetime through τ = mμ/e:

τ₁ = 7.619 ps, τ₂ = 1.524 ps,

γ₁ = 0.0864 meV, γ₂ = 0.4320 meV, γ̄ = 0.2592 meV.

The limiting factor is

ρ = (7.619 + 1.524)²/(4 × 7.619 × 1.524) = 1.800.

The uncoupled resistance is

R_off = 1/[ne(μ₁ + μ₂)] = 86.7 Ω per square,

and complete sharing would raise it to 1.800 × 86.7 = 156.0 Ω per square. For isotropic scattering the finite splitting gives

f = 2.399²/(2.399² + 0.2592²) = 0.9885,

R/R_off = 1 + 0.800 × 0.9885 = 1.791,

or 155.2 Ω per square. A Kubo integral over the 2×2 Green functions, which does not use the momentum balance, also gives 155.2 Ω. The half-width is √(0.2592² + 2.399²) = 2.41 meV, set almost entirely by the splitting. It applies to the conductance averaged over both signs of ε; a single sweep at fixed total density is skewed, as Variation 2 shows.

These parameters are rough typical values for modulation-doped GaAs at low temperature, with one well made dirty on purpose. Isotropy may fail in such structures: remote donors scatter mainly through small angles, and then Γ exceeds γ̄. With Γ = 5γ̄, an assumed factor, the formula gives a ratio of 1.756. The difference between the two Fermi circles, which the formula neglects, can offset part of this fall, by an amount of order 1 %; for much smoother disorder this correction changes sign and lowers the ratio further (Variation 1). The half-width then grows to √(1.296² + 5 × 2.399²) = 5.5 meV, about half the Fermi energy of 10.7 meV, where the small-detuning theory is no longer accurate.

Apart from the band bending noted above, the corrections estimated here are small. In flat wells, a state localized in one well has 0.36 % of its weight in the other half of the structure (band bending lowers this to about 0.24 %), and weighting the two scattering rates by these shares, a rough estimate only, would raise the clean-well rate by about 1.5 %. Electron-electron drag between the wells also exchanges momentum. Taking its rate as (k_BT)²/E_F would raise R_off by about 1 %. This is an upper estimate: the Coulomb coupling between wells whose centres are 16 nm apart is weak, which makes the true prefactor much smaller than one. The weak-localization scale 1/(πk_Fl), with l the mean free path in the dirty well and no logarithm included, is 0.6 %. The thermal energy is 1.2 % of E_F, and the next subband lies about 50 meV above the lowest, so it is empty.

**Variation 1: smooth disorder with interwell correlation**

*Does correlated disorder change the aligned resistance when tunnelling is not fast?*

Yes, through Γ. If ⟨S₁₂ cos φ⟩ is positive, the two parts of a shared state scatter partly together, coherence lasts longer, and f = Δ²/(Δ² + γ̄Γ) rises. The limit ρ is unchanged.

Use the smooth disorder of part (b) with γ₁ = 1, γ₂ = 5 and Δ = 4 in one common energy unit, so that γ̄ = 3. Without correlation Γ = 9.298, and

R/R_off = 1 + 0.8 × 16/(16 + 3 × 9.298) = 1.292.

With c = 0.9 the rate drops to Γ = 6.106, and

R/R_off = 1 + 0.8 × 16/(16 + 3 × 6.106) = 1.373.

Angle-resolved solutions of the density-matrix equation agree with both values. Far from alignment the trend reverses. For |ε| ≫ Γ the exchange rate is W ≈ Δ²Γ/(2ε²), so a smaller Γ means less exchange.

There is also a small effect when the two Fermi circles differ. For this disorder and the ratio Δ/E_F of the GaAs example, the Boltzmann solution lies above ρ by 0.7 % for c = 0 and by 0.06 % for c = 0.9. For smoother disorder the effect is large and of opposite sign, because scattering between the subbands must bridge the gap Δ/(ħv_F) between the circles and is cut off. With S₁₁ and S₂₂ both falling as exp(−100q²/k_F²), the Boltzmann ratio at the same Δ/E_F is 1.18 for c = 0 and 1.63 for c = 0.9, and at Δ/E_F = 0.05 it is 1.75 and 1.78. When scattering is anisotropic, the cancellation in part (b), and with it the independence of correlation, therefore needs both Δ ≪ E_F and Δ ≪ ħv_F/ξ.

**Variation 2: detuning with a common Fermi level**

*The GaAs wells are detuned by ±5 meV at fixed total density. Is the resistance the same on both sides?*

No. Wells in equilibrium share one Fermi level, so the lower well fills at the expense of the upper. Without tunnelling, each density shifts by (ε/2)/E_F = 2.5/10.72 = 23 %.

With tunnelling, the subbands lie at ±Ω/2 about the mean level, where

Ω = √(ε² + Δ²) = √(25 + 5.755) = 5.546 meV.

Each has the weight (1 + |ε|/Ω)/2 = 0.951 in its main well and 0.049 in the other. For isotropic scattering there is no scattering-in term in the current. Summing over final subbands removes the cross terms, because the subband states are orthonormal and complete, so each subband relaxes at the weighted mean of γ₁ and γ₂:

mainly clean: 0.951 × 0.0864 + 0.049 × 0.4320 = 0.103 meV,

mainly dirty: 0.951 × 0.4320 + 0.049 × 0.0864 = 0.415 meV.

Subband densities are proportional to 10.72 ± 2.77 meV. At ε = +5 meV the clean well is the upper one, and the conductivity is proportional to

7.95/0.103 + 13.49/0.415 ≈ 110.

At ε = −5 meV it is proportional to

13.49/0.103 + 7.95/0.415 ≈ 150.

The uncoupled wells give 10.72 × (1/0.0864 + 1/0.4320) ≈ 149 on the same scale. The Kubo integral, which avoids this rounding and also includes the broadening of the subbands, gives 118.0 Ω at +5 meV and 86.2 Ω at −5 meV.

Averaging the two conductances removes the density imbalance and gives a background of 99.6 Ω. This is still above R_off = 86.7 Ω, because the states remain partly shared at 5 meV. Measured against that background, the aligned resistance is higher by a factor of 155.2/99.6 = 1.56, not 1.79. To read ρ directly from a detuning sweep one needs ε_half ≪ |ε| ≪ E_F, and in this structure 2.4, 5 and 10.7 meV are too close together. A thicker barrier narrows the peak, and the peak keeps nearly its full height as long as Δ² stays large against γ̄Γ.

Calculated quantities

```
TESTS (rates 1 and 5 in arbitrary energy units)
ideal ratio rho: 1.8000
Kubo ratio at Delta = 60 gbar: 1.7998
largest relative error, Kubo vs general law: 1.3e-15
Kubo excess at half-width / peak excess: 0.5000
Kubo ratio for equal lifetimes: 1.00000
Boltzmann ratio, correlation 0: 1.800000
Boltzmann ratio, correlation 0.9: 1.800000
smooth, Delta=4, corr 0: Gamma 9.298, ratio 1.2916
smooth, Delta=4, corr 0.9: Gamma 6.106, ratio 1.3730
EXAMPLE INPUTS
well, barrier width: 14.0, 2.4 nm
barrier height: 0.24 eV
mass in well, barrier: 0.067, 0.092 m_e
density per well: 3.0e+11 cm^-2
mobilities: 2.0e+05, 4.0e+04 cm2/Vs
temperature: 1.5 K
EXAMPLE RESULTS
lowest levels: 16.772, 19.171 meV
splitting Delta, matching: 2.399 meV
splitting Delta, grid: 2.399 meV
lifetimes tau1, tau2: 7.619, 1.524 ps
hbar/tau1, hbar/tau2: 0.0864, 0.4320 meV
mean rate gbar: 0.2592 meV
Fermi energy: 10.72 meV
ideal ratio rho: 1.8000
uncoupled resistance: 86.69 ohm per square
ideal aligned resistance: 156.04 ohm per square
finite-coupling ratio, isotropic: 1.7908
finite-coupling resistance: 155.24 ohm per square
Kubo aligned resistance: 155.24 ohm per square
half-width in detuning: 2.413 meV
Kubo resistance at +5 meV: 117.98 ohm per square
Kubo resistance at -5 meV: 86.23 ohm per square
background from mean conductance: 99.63 ohm per square
aligned / background: 1.5581
NEGLECTED EFFECTS
ratio if Gamma = 5 gbar (smooth): 1.7559
density shift per well at 5 meV: 23.3 %
unequal circles, smooth, corr 0: +0.738 % of ratio
unequal circles, smooth, corr 0.9: +0.059 % of ratio
weight of a well state in the other half: 0.363 %
leakage change of clean-well rate: 1.45 %
thermal energy: 0.129 meV, over E_F: 0.0121
drag rate scale (kT)^2/E_F: 0.00156 meV
drag rise of uncoupled resistance, scale: 0.95 %
next subband above lowest: 50.3 meV
nonparabolicity scale (E1+E_F)/gap: 1.8 %
k_F times mean free path, dirty well: 49.6
weak-localization scale 1/(pi k_F l): 0.64 %
```
